# The Faust-Henry ratio of longitudinal to transverse Raman intensities

## What symmetry and dimensions already fix

A polar optical vibration can change the optical susceptibility $\chi$ in two ways. It displaces the ions, and, if it is longitudinal, it carries a macroscopic electric field that deforms the electron cloud. To first order, for one component of $\chi$ and one polar mode,

$$\delta\chi = a\,u + b\,E,\qquad a=\left(\frac{\partial\chi}{\partial u}\right)_{E},\qquad b=\left(\frac{\partial\chi}{\partial E}\right)_{u}. \tag{1}$$

Here $u$ is the relative displacement of the two sublattices and $E$ the macroscopic field, both along the polar direction. SI units are used. Under inversion $u$ and $E$ change sign while $\chi$ does not, so $a$ and $b$ both vanish in a crystal with an inversion centre. Without one, both can be nonzero, and symmetry allows them in the same tensor components. Lack of an inversion centre is not always sufficient: in the cubic class 432 the rotations still forbid both.

Let the mode have reduced mass $\mu$, effective charge $e^*$, transverse frequency $\omega_T$ and longitudinal frequency $\omega_L$. The combination $\mu\omega_T^2u/e^*$ is a field, so the two terms of (1) can be compared through the dimensionless number

$$C=\frac{e^*a}{b\,\mu\,\omega_T^2}, \tag{2}$$

the Faust-Henry coefficient. If the field of the LO mode is fixed by $u$ and these mode parameters alone, as the dynamics below will confirm, the ratio of the LO to the TO modulation, at equal $u$, must have the form $1+f(\omega_L/\omega_T)/C$. The function $f$ must vanish at $\omega_L=\omega_T$, where the vibration carries no field. The dynamics has to supply $f$.

Reversing the sign convention for $u$ reverses both $a$ and $e^*$ and leaves $C$ unchanged. Reversing the polarization of a ferroelectric by inversion reverses $a$ and $b$, and again leaves $C$ unchanged.

## Equations for the ions and the electrons

Consider a cell with an ionic coordinate $u$ and an electronic coordinate $w$, whose energy is

$$W=\tfrac12Ku^2+\tfrac12kw^2+g\,uw+\tfrac{\alpha}{6}w^3+\tfrac{\beta}{2}uw^2-(Zu+q_ew)E. \tag{3}$$

At phonon frequencies the light electrons follow the ions, so $\partial W/\partial w=0$. To first order this gives $w=(q_eE-gu)/k$. The force on the ion is

$$-\frac{\partial W}{\partial u}=-Ku-gw+ZE=-\left(K-\frac{g^2}{k}\right)u+\left(Z-\frac{gq_e}{k}\right)E .$$

Naming the two brackets $\mu\omega_T^2$ and $e^*$, we have

$$\mu\ddot u=-\mu\omega_T^2u+e^*E. \tag{4}$$

The dipole moment is $Zu+q_ew=e^*u+(q_e^2/k)E$, with the same $e^*$. For $N$ cells per volume,

$$P=Ne^*u+\varepsilon_0(\varepsilon_\infty-1)E,\qquad \varepsilon_\infty-1=\frac{Nq_e^2}{\varepsilon_0k}. \tag{5}$$

The cubic terms produce the Raman effect. Light of frequency $\omega_i$ shakes an electron of mass $m$ about its displaced position, where the stiffness is $\partial^2W/\partial w^2=k+\alpha w+\beta u$. Hence

$$\chi=\frac{Nq_e^2/\varepsilon_0}{k+\alpha w+\beta u-m\omega_i^2}.$$

Expand to first order, insert $w$, and write $D=k-m\omega_i^2$:

$$a=-\frac{Nq_e^2}{\varepsilon_0D^2}\left(\beta-\frac{\alpha g}{k}\right),\qquad b=-\frac{Nq_e^2}{\varepsilon_0D^2}\,\frac{\alpha q_e}{k}.$$

In this model $b$ comes from the anharmonicity of the electron alone, while $a$ also contains the direct change of electronic stiffness by the ion. The two may have equal or opposite signs. The rest of the derivation needs only (1), (4) and (5), whatever the microscopic origin of the coefficients.

## The field carried by each mode

For a wave of wavevector $q$, Maxwell's equations give, for the transverse and longitudinal parts of the field,

$$q^2E_{\perp}=\frac{\omega^2}{c^2}\left(E_\perp+\frac{P_\perp}{\varepsilon_0}\right),\qquad 0=E_\parallel+\frac{P_\parallel}{\varepsilon_0}.$$

The first gives $E_\perp=\omega^2P_\perp/[\varepsilon_0(c^2q^2-\omega^2)]$. In backscattering of visible light $q\gg\omega/c$, so the field of the TO mode is negligible and

$$\delta\chi_{TO}=a\,u. \tag{6}$$

For the LO mode, insert (5) into $\varepsilon_0E+P=0$:

$$\varepsilon_0\varepsilon_\infty E+Ne^*u=0\quad\Rightarrow\quad E=-\frac{Ne^*}{\varepsilon_0\varepsilon_\infty}\,u. \tag{7}$$

Equation (4) then becomes $\mu\ddot u=-\mu\omega_L^2u$ with

$$\omega_L^2=\omega_T^2+\frac{Ne^{*2}}{\mu\varepsilon_0\varepsilon_\infty}. \tag{8}$$

The field opposes the ionic dipole and stiffens the vibration. Using (8) to replace $Ne^*/(\varepsilon_0\varepsilon_\infty)$ in (7) by $\mu(\omega_L^2-\omega_T^2)/e^*$,

$$E=-\frac{\mu(\omega_L^2-\omega_T^2)}{e^*}\,u. \tag{9}$$

## Interference of the two contributions

Put (9) into (1) and take out $au$:

$$\delta\chi_{LO}=au\left[1-\frac{b\mu(\omega_L^2-\omega_T^2)}{e^*a}\right]=au\left[1-\frac{s}{C}\right],\qquad s=\frac{\omega_L^2-\omega_T^2}{\omega_T^2}. \tag{10}$$

The unknown function is therefore $f=-s$. The contributions add as amplitudes, because one vibrational quantum creates both. The intensity contains

$$\left(1-\frac sC\right)^2=1-\frac{2s}{C}+\left(\frac sC\right)^2. \tag{11}$$

The terms are the displacement part, the interference and the field part. Since $s>0$, the interference is constructive for $C<0$ and destructive for $C>0$. The limits are as follows.

- For $|C|\to\infty$ the electro-optic part is negligible and the factor tends to 1.
- For $C=s$ the contributions cancel and the LO line is silent in this component.
- For $0<C<s/2$ the cross term is negative, but the field part outweighs it and the factor exceeds 1.
- For $C\to0$ through $a\to0$ the TO line disappears, while the LO line survives through $bE$.

## From amplitudes to measured powers

The displacement is not equal in the two modes. The electrons' inertia is negligible, so both are oscillators of mass $\mu$, with stiffness $\mu\omega_T^2$ or $\mu\omega_L^2$. In Stokes scattering a quantum is created, and for one normalized mode

$$|\langle n+1|u|n\rangle|^2=\frac{\hbar(n+1)}{2\mu\omega}.$$

Averaging over thermal occupation replaces $n$ by $n(\omega)=1/(e^{\hbar\omega/k_BT}-1)$. The number of cells enters both modes alike and cancels in the ratio.

The modulated polarization radiates at $\omega_i-\omega$ with a power proportional to the fourth power of that frequency. Combining the factors,

$$\boxed{\frac{I_{LO}}{I_{TO}}=\left(\frac{\omega_i-\omega_L}{\omega_i-\omega_T}\right)^4\frac{\omega_T}{\omega_L}\,\frac{n(\omega_L)+1}{n(\omega_T)+1}\left(1-\frac sC\right)^2} \tag{12}$$

This holds for line-integrated powers, with the same tensor component, scattering volume and optical collection. If different components are compared, their geometrical factors must be included. A detector that counts photons sees the power divided by $\hbar(\omega_i-\omega)$, so the fourth power becomes a third. The coefficients $a$ and $b$ were taken as real and equal for the two lines, which requires light well below electronic resonance.

## A check on a microscopic cell

The cell (3) tests the interference factor without using (4) to (10). In dimensionless units take $K=0.9$, $k=1$, $g=0.3$, $Z=1$, $q_e=-1$, $\alpha=0.5$, $N/\varepsilon_0=3$, $m\omega_i^2=0.1$, ionic mass 1 and electronic mass $10^{-6}$. The coupled vibrations were diagonalized with and without the depolarizing field, and $\chi$ was differentiated along the resulting eigenvectors. The coefficient $C$ was found separately, from derivatives at fixed field and at fixed ions.

These strengths contain the zero-point factor $\omega_T/\omega_L$, but no thermal or scattered-light factor. For $\beta=0.4$, $C=-0.802$ and the LO/TO strength is 5.434 from both the eigenvectors and the formula. For $\beta=-0.4$, $C=1.765$ and both give 0.00806. This second case lies close to cancellation, since $s=1.565$. When $\beta$ was adjusted until the LO line vanished, the separately computed $C$ was 1.565, equal to $s$. With $\alpha=0$, and hence $b=0$, the strength ratio was 0.624, which is $\omega_T/\omega_L=1/\sqrt{1+s}$.

## The link to the electro-optic effect

Let a field of frequency $\omega$ drive the crystal. Equation (4) gives $u=e^*E/[\mu(\omega_T^2-\omega^2)]$, and (1) becomes

$$\frac{d\chi}{dE}=b+\frac{ae^*}{\mu(\omega_T^2-\omega^2)}=b\left[1+\frac{C}{1-\omega^2/\omega_T^2}\right]. \tag{13}$$

Far above the phonon, but below electronic resonances, only $b$ remains. Far below the phonon, with the strain held fixed, the response is $b(1+C)$. Thus $1+C$ is the ratio of the complete clamped electro-optic response to its electronic part. A sample free to deform has an additional piezoelectric contribution, which is not included here.

At $\omega=\omega_L$ the denominator in (13) is $-s$, and the modulation is $bE(1-C/s)$. From (9), $bE=-(s/C)au$, so this equals $au(1-s/C)$, in agreement with (10). The same competition therefore governs the LO Raman line and the electro-optic response, but with different weights and signs: a negative $C$ strengthens the LO line and, if $-2<C<0$, reduces the magnitude of the static response below $|b|$.

An intensity ratio determines $A=|1-s/C|$ but not the sign of $1-s/C$. The two solutions are

$$C=\frac{s}{1-A}\qquad\text{or}\qquad C=\frac{s}{1+A}. \tag{14}$$

A measurement of $1+C$ for the same tensor component can select between them.

## Worked example: the A1 mode of aluminium nitride

Wurtzite AlN has one polar optical mode of A1 symmetry, in which the Al and N sublattices move oppositely along the $c$ axis. The one-mode theory therefore applies. The $xx$ component is observed with $q$ perpendicular to $c$ for the TO line and along $c$ for the LO line. With light polarized along $x$, both measurements use the ordinary refractive index.

The inputs are rough typical values: 610 and 890 cm$^{-1}$ for the TO and LO modes, $\varepsilon_\infty=4.7$ and 21 Å$^3$ per AlN pair. With masses of 27 and 14 u, $\mu=27\times14/41=9.22$ u. The laser wavelength is 532 nm and the temperature 300 K. The coefficient $C=-2$ is a trial value, not a property attributed to AlN.

The frequencies give

$$s=\left(\frac{890}{610}\right)^2-1=1.129.$$

Solving (8) for the charge gives $e^*=[\mu\varepsilon_0\varepsilon_\infty(\omega_L^2-\omega_T^2)/N]^{1/2}=2.79\,e$. By (9), a displacement of $+1$ pm is accompanied in the LO mode by a field of $-5.11$ MV/cm. The displacement itself changes $\chi$ as much as a field $au/b=C\mu\omega_T^2u/e^*=-9.05$ MV/cm would. The two have the same sign and add:

$$1-\frac sC=1+\frac{5.109}{9.053}=1.564.$$

The square is $1+1.129+0.319=2.447$ to the accuracy of the unrounded values. Most of the enhancement comes from the interference term and not from the field part alone. Equation (12) gives

$$\frac{I_{LO}}{I_{TO}}=0.940\times0.685\times0.960\times2.447=1.51.$$

Without the electro-optic term the ratio would be the product of the first three factors, 0.62. For this trial $C$, the macroscopic field turns the LO line from the weaker into the stronger of the two.

With all other inputs fixed, the ratio depends on $C$ as follows.

| $C$ | $I_{LO}/I_{TO}$ |
|---:|---:|
| $-4$ | 1.02 |
| $-2$ | 1.51 |
| $-0.5$ | 6.56 |
| $0.5$ | 0.98 |
| $2$ | 0.12 |

At $C=0.5$, just below $s/2=0.56$, the field part has overtaken the displacement part enough to make the squared factor exceed 1, although the full power ratio stays below 1.

If the ratio 1.51 had been measured, (14) would allow $C=1.129/(1-1.564)=-2.00$ or $C=1.129/(1+1.564)=0.44$. The clamped static electro-optic response would be $-1$ times the electronic one in the first case and $1.44$ times in the second. Its sign relative to $b$ would decide.

## Corrections and the real material

The neglected effects can be sized for these numbers. With a rough refractive index of 2.15, retardation lowers the TO mode by 0.10 cm$^{-1}$ and changes its Raman amplitude at equal $u$ by $-0.016$%; with the photon admixture and the lower frequency in the amplitude per quantum, the change is $-0.023$%. Giving both lines a width of 10 cm$^{-1}$ changes the integrated ratio at 300 K by less than 0.1%. A single electronic oscillator at 6 eV, used to estimate the dispersion of $a$ and $b$, changes the ratio by about $-1$%. These percentages are relative to the uncorrected values. Heating to 600 K, with frequencies and $C$ held fixed, reduces the ratio from 1.51 to 1.37, because the occupation of the lower TO mode grows more.

For AlN itself, the mode frequencies and permittivity used here are representative, but the intensity ratio rests on the trial $C$ and is not a prediction for a particular film. Doped material breaks the assumption of no free carriers. For a density of $10^{17}$ cm$^{-3}$ and an effective mass of 0.3 electron masses, without carrier damping, the LO line rises by 1.9 cm$^{-1}$. Through (9) and (10) this alone raises the squared interference factor by about 0.6%. The carriers' share in the mode's inertia, about 0.4%, and the higher frequency in $\hbar/2\mu\omega$, 0.2%, lower the ionic displacement per quantum and cancel this gain, so the power ratio changes by only about $-0.1$%. The carriers' own light scattering is not included.

Near an electronic resonance, $a$ and $b$ become complex and vary rapidly. The LO field can then also scatter light through a Fröhlich process whose amplitude depends on $q$. For an assumed exciton radius of 1.7 nm and the wavevector of the 532 nm example, $q$ times the radius is about 0.08; ultraviolet light resonant with the gap of AlN would give a larger value. This is a scale for the spatial variation of the phonon field across an exciton, not an estimate of the intensity error. A value of $C$ extracted from (12) under resonant excitation would mix these effects with the one derived here.

## Several polar modes, as in ferroelectric hafnia

The polar orthorhombic phase of hafnia has several polar modes of the same symmetry. Let $u_j$ be its TO normal coordinates, with frequencies $\omega_j$, and define $C_j$ for each as in (2). Every coordinate obeys (4) with the same field, so an LO mode at $\Omega$ has

$$\delta\chi_{LO}=bE+\sum_ja_ju_j=bE\left[1+\sum_j\frac{C_j}{1-\Omega^2/\omega_j^2}\right]. \tag{15}$$

The LO vibration mixes all the TO coordinates, and its quantum amplitude is fixed by $\sum_j\mu_ju_j^2$, not by a single displacement. Pairing one LO line with one TO line and applying (12) is therefore not justified in general. It is justified when the other polar modes contribute negligibly to the field, to the Raman amplitude and to $\sum_j\mu_ju_j^2$. The last condition is separate: a weakly polar, Raman-silent mode whose TO frequency lies at the LO frequency can carry half of the inertia, and it then splits the LO line into two lines of half strength. The values for the single-mode example are collected in the numerical output below.

## Values computed for the example and the checks

```
MICROSCOPIC TEST CELL (dimensionless)
cell C: -0.80247
  LO/TO strength, eigenvectors: 5.434
  LO/TO strength, formula: 5.434
cell C: 1.7654
  LO/TO strength, eigenvectors: 0.0080631
  LO/TO strength, formula: 0.0080633
cell s: 1.5648
LO/TO strength with b = 0: 0.62441
cell C at which LO is silent: 1.5648
ALN A1 MODE (rough inputs, trial C)
TO wavenumber: 610 cm^-1
LO wavenumber: 890 cm^-1
high-frequency permittivity: 4.7
volume per AlN pair: 21 angstrom^3
reduced mass: 9.2195 u
laser wavelength: 532 nm
laser wavenumber: 18797 cm^-1
temperature: 300 K
trial C: -2
s: 1.1287
static permittivity from s: 10.005
effective charge: 2.787 e
LO field for u = +1 pm: -5.109 MV/cm
field equivalent a*u/b for +1 pm: -9.053 MV/cm
LO/TO amplitude factor 1-s/C: 1.5644
cross term -2s/C: 1.1287
field-only term (s/C)^2: 0.31851
squared interference factor: 2.4472
scattered-light factor: 0.93983
frequency factor wT/wL: 0.68539
thermal factor: 0.9598
LO/TO power ratio: 1.513
power ratio at C = -4: 1.016
power ratio at C = -0.5: 6.56
power ratio at C = 0.5: 0.9776
power ratio at C = 2: 0.1173
second C with same ratio: 0.4402
static/electronic EO, trial C: -1
static/electronic EO, second C: 1.44
SIZE OF NEGLECTED EFFECTS
refractive index, rough: 2.15
TO shift by retardation: -0.0952 cm^-1
TO amplitude change: -0.016 %
ratio change, 10 cm^-1 width: 0.052 %
ratio change, dispersion, 6 eV gap: -1 %
LO shift, 1e17 cm^-3, mass 0.3: 1.9 cm^-1
q times 1.7 nm exciton radius: 0.085
power ratio at 600 K: 1.374
```
